# Electron-Mediated Nuclear Flip-Flop Coupling of Two Donors near the Singlet-Triplet Crossing

## 1. What symmetry and dimensions fix

Two donors each carry one electron spin \(\mathbf S_i\) and one nuclear spin \(\mathbf I_i\), all of length 1/2. A magnetic field along \(z\) polarizes the electrons into \(|{\downarrow\downarrow}\rangle\). The contact hyperfine interaction and the exchange interaction both conserve the total projection \(S_{1z}+S_{2z}+I_{1z}+I_{2z}\). If the electrons begin and end in \(|{\downarrow\downarrow}\rangle\), the nuclear operator left behind must conserve \(I_{1z}+I_{2z}\). The most general Hermitian operator of this kind, with real matrix elements, is

\[
c_0+b_1I_{1z}+b_2I_{2z}+C\,I_{1z}I_{2z}+K\,(I_1^+I_2^-+I_1^-I_2^+).
\]

The flip-flop term acts on both nuclei. Each nucleus enters through its own hyperfine constant \(a_i\), so at lowest order \(K\) is proportional to \(a_1a_2\) divided by an energy. Without exchange the two donors are independent and \(K\) must vanish. With \(E_z\) the electron Zeeman energy, \(E_n\) the nuclear one and \(J\) the exchange,

\[
K=\frac{a_1a_2}{E_z}\,F\!\left(\frac{J}{E_z},\frac{E_n}{E_z}\right),\qquad F(0,\cdot)=0 .
\]

The function \(F\) has to be calculated.

## 2. Hamiltonian and conventions

With \(\hbar=1\),

\[
H=E_z(S_{1z}+S_{2z})-E_n(I_{1z}+I_{2z})+J\,\mathbf S_1\!\cdot\!\mathbf S_2+V,\qquad
V=\sum_{i=1}^2 a_i\,\mathbf S_i\!\cdot\!\mathbf I_i .
\]

In atomic units \(\mu_B=1/2\), so \(E_z=gB/2\). The two electrons share one \(g\) factor, and so do the two nuclei. The exchange \(J\) is an independent parameter. Dipolar couplings, anisotropic hyperfine terms, noise and relaxation are left out.

Let \(H_0=H-V\). Since \(\mathbf S_1\cdot\mathbf S_2\) is \(1/4\) in a triplet and \(-3/4\) in the singlet, the electron energies are

\[
E(T_-)=\tfrac J4-E_z,\qquad E(T_0)=\tfrac J4,\qquad E(S)=-\tfrac{3J}4 ,
\]

with \(T_-=|{\downarrow\downarrow}\rangle\), \(T_0=(|{\uparrow\downarrow}\rangle+|{\downarrow\uparrow}\rangle)/\sqrt2\) and \(S=(|{\uparrow\downarrow}\rangle-|{\downarrow\uparrow}\rangle)/\sqrt2\). The singlet lies \(E_z-J\) above \(T_-\), so \(T_-\) is the electronic ground state for \(J<E_z\).

## 3. The second-order rule

The four states \(T_-\otimes\)(nuclear state) form the model space. Split \(V=V_d+V_o\), where \(V_o\) connects this space to the rest and \(V_d\) does not. Apply a unitary transformation \(e^{G}He^{-G}\), with \(G\) anti-Hermitian, of first order in \(V\), and chosen so that \([G,H_0]=-V_o\). To second order,

\[
e^GHe^{-G}=H_0+V_d+[G,V_d]+[G,V_o]-\tfrac12[G,V_o]
=H_0+V_d+[G,V_d]+\tfrac12[G,V_o].
\]

The term \([G,V_d]\) leads out of the model space. Removing it by a further transformation changes the model-space block at third order or beyond. The condition on \(G\) gives \(G_{mi}=V_{mi}/(E_m-E_i)\), and therefore

\[
\langle f|H^{(2)}|i\rangle=-\frac12\sum_m V_{fm}V_{mi}\left[\frac1{E_m-E_i}+\frac1{E_m-E_f}\right],
\]

where \(i,f\) lie inside the model space and \(m\) outside it.

## 4. Amplitudes and energy denominators

Write \(\mathbf S_i\cdot\mathbf I_i=S_{iz}I_{iz}+\tfrac12(S_i^+I_i^-+S_i^-I_i^+)\). On \(T_-\), \(S_{iz}=-1/2\) and \(S_i^-\) gives zero, so

\[
V|T_-\rangle=-\tfrac12(a_1I_{1z}+a_2I_{2z})|T_-\rangle
+\tfrac{a_1}2I_1^-|{\uparrow\downarrow}\rangle+\tfrac{a_2}2I_2^-|{\downarrow\uparrow}\rangle .
\]

Insert \(|{\uparrow\downarrow}\rangle=(T_0+S)/\sqrt2\) and \(|{\downarrow\uparrow}\rangle=(T_0-S)/\sqrt2\):

\[
\langle T_0|V|T_-\rangle=\frac{a_1I_1^-+a_2I_2^-}{2\sqrt2},\qquad
\langle S|V|T_-\rangle=\frac{a_1I_1^--a_2I_2^-}{2\sqrt2}.
\]

These are still nuclear operators. The minus sign in the second comes from the antisymmetry of the singlet.

Each path lowers one nuclear projection by one, which costs \(E_n\). The excitation energies are thus

\[
D=E_z+E_n\ \ (T_0),\qquad \Delta=E_z+E_n-J=D-J\ \ (S).
\]

The initial and final nuclear states have the same total projection, so both denominators in the second-order rule are equal. The expansion requires \(|a_i|\) to be small compared with both \(|\Delta|\) and \(D\); for \(0<J<D\) the smaller of the two is \(\Delta\), and the condition is \(|a_i|\ll\Delta\).

## 5. The effective nuclear Hamiltonian

The two paths contribute

\[
H^{(2)}=-\frac{(a_1I_1^++a_2I_2^+)(a_1I_1^-+a_2I_2^-)}{8D}
-\frac{(a_1I_1^+-a_2I_2^+)(a_1I_1^--a_2I_2^-)}{8\Delta}.
\]

The products with equal indices have the same sign in both terms. The cross products have coefficient \(-a_1a_2/(8D)\) from the triplet and \(+a_1a_2/(8\Delta)\) from the singlet. With \(I_i^+I_i^-=\tfrac12+I_{iz}\),

\[
\begin{aligned}
H_{\rm eff}={}&\tfrac J4-E_z-E_n(I_{1z}+I_{2z})-\tfrac12\sum_i a_iI_{iz}\\
&-\frac18\left(\frac1D+\frac1\Delta\right)\sum_i a_i^2\left(\tfrac12+I_{iz}\right)
+K(I_1^+I_2^-+I_1^-I_2^+),
\end{aligned}
\]

\[
\boxed{K=\frac{a_1a_2}{8}\left(\frac1\Delta-\frac1D\right)=\frac{a_1a_2\,J}{8D(D-J)}}
\]

The coupling is of XY type: at this order \(C=0\). At \(J=0\) the singlet and triplet paths cancel, as they must for two independent donors.

The whole operator was tested, for unequal \(a_i\), against the one reconstructed from the exact eigenstates of the 16-state Hamiltonian. Halving both hyperfine constants reduced the largest deviation by a factor 8.04, as expected for a remainder of third order.

For \(a_1=a_2=a\), the states \(t_0=(|{\uparrow\downarrow}\rangle+|{\downarrow\uparrow}\rangle)/\sqrt2\) and \(s=(|{\uparrow\downarrow}\rangle-|{\downarrow\uparrow}\rangle)/\sqrt2\) of the nuclei are shifted by \(+K\) and \(-K\). Their splitting is

\[
2K=\frac{a^2}{4}\left(\frac1\Delta-\frac1D\right)=\frac{a^2J}{4D\Delta}.
\]

**Weak exchange.** For \(J\ll D\), \(\Delta\approx D\) and \(2K\approx a^2J/(4D^2)\), linear in \(J\).

**Near the crossing.** For \(a\ll\Delta\ll D\), \(2K\approx a^2/(4\Delta)\). The triplet path is then negligible. At fixed \(D\) the local exponent is

\[
\frac{d\ln 2K}{d\ln\Delta}=-\frac{1/\Delta}{1/\Delta-1/D}=-\frac{D}{D-\Delta},
\]

which tends to \(-1\). Diagonalization with \(a=10^{-5}D\), between \(\Delta=0.002D\) and \(0.004D\), gives \(-1.003\).

**Kane's convention.** With Pauli matrices, \(\mathbf S=\boldsymbol\sigma/2\), the exchange term is \(J_K\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2\) with \(J=4J_K\), the hyperfine constant is \(a=4A\), and \(E_z=2\mu_BB\) for \(g=2\). Neglecting \(E_n\),

\[
2K=4A^2\left[\frac1{2\mu_BB-4J_K}-\frac1{2\mu_BB}\right]
=2A^2\left[\frac1{\mu_BB-2J_K}-\frac1{\mu_BB}\right].
\]

## 6. What replaces the divergence

The pole at \(\Delta=0\) belongs to the perturbation series. For equal hyperfine constants the relevant sector can be solved in closed form. Exchanging both donors, electrons and nuclei together, leaves \(H\) unchanged. The sector of total projection \(-1\) contains four states, which this symmetry separates into

\[
\text{even: }\{T_-t_0,\;T_0t_-\},\qquad \text{odd: }\{T_-s,\;S\,t_-\},\qquad t_-=|{\downarrow\downarrow}\rangle_{\rm nuc}.
\]

The diagonal elements of \(V\) vanish in all four states, because in each of them one species has parallel spins and the other has zero total projection. For the off-diagonal elements, \((I_1^-+I_2^-)t_0=\sqrt2\,t_-\) and \((I_1^--I_2^-)s=\sqrt2\,t_-\). Multiplied by \(a/(2\sqrt2)\), both give \(a/2\). Measured from \(J/4-E_z\), the blocks are

\[
\begin{pmatrix}0&a/2\\a/2&D\end{pmatrix},\qquad
\begin{pmatrix}0&a/2\\a/2&\Delta\end{pmatrix},
\]

with lower eigenvalues

\[
E_{\rm even}=\tfrac12\left(D-\sqrt{D^2+a^2}\right),\qquad
E_{\rm odd}=\tfrac12\left(\Delta-\sqrt{\Delta^2+a^2}\right).
\]

The exact splitting within this model is

\[
\boxed{\delta=E_{\rm even}-E_{\rm odd}=\tfrac12\left[\sqrt{\Delta^2+a^2}-\Delta-\sqrt{D^2+a^2}+D\right]}
\]

Since \(\tfrac12(\sqrt{x^2+a^2}-x)=a^2/(4x)-a^4/(16x^3)+\dots\), the first term reproduces \(2K\), and the next gives the fractional error

\[
\frac{2K-\delta}{2K}\approx\frac{a^2}{4}\left(\frac1{\Delta^2}+\frac1{\Delta D}+\frac1{D^2}\right)\approx\frac{a^2}{4\Delta^2}\quad(\Delta\ll D).
\]

An error of about 1% is therefore reached at \(\Delta\approx5a\).

At \(\Delta=0\),

\[
\delta=\tfrac12\left(a+D-\sqrt{D^2+a^2}\right)\approx\frac a2-\frac{a^2}{4D}.
\]

The splitting at the pole is finite and of first order in \(a\), because two degenerate states are then mixed directly. It is not a maximum: \(\delta\) keeps rising with \(J\), and for \(\Delta<0\), \(|\Delta|\gg a\), it approaches \(|\Delta|\), the lower odd level then being mostly singlet. The derivative of an eigenvalue with respect to a diagonal element is the weight of that basis state. The singlet weight in the lower odd state is thus

\[
w=\frac{\partial E_{\rm odd}}{\partial\Delta}=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+a^2}}\right)\approx\frac{a^2}{4\Delta^2}\quad(\Delta\gg a).
\]

It equals 1/2 at \(\Delta=0\). There the electrons are no longer spectators, and a Hamiltonian for the nuclei alone has lost its meaning, although \(\delta\) is still a level splitting.

The same derivative gives the sensitivity to exchange at fixed field: \(E_{\rm even}\) does not depend on \(J\) when measured from \(J/4-E_z\), so \(\partial\delta/\partial J=w\). Raising \(J\) from zero at fixed field therefore strengthens the coupling and also increases its response to errors in \(J\).

The condition \(\Delta=0\) means \(J=E_z+E_n\). It lies a nuclear Zeeman energy beyond the bare electronic crossing \(J=E_z\), since the virtual process also flips a nucleus.

## 7. Leading Ising term

A gate that uses all four nuclear states also needs \(C\). Take \(a_1=a_2=a\). The nuclear state \({\downarrow\downarrow}\) with \(T_-\) is alone in its sector and has no correction beyond first order. The energies of \(t_0\) and \(s\) are even in \(a\), so they have no third-order part. What remains is the state \(|T_-,{\uparrow\uparrow}\rangle\), the one model-space state in its sector, for which ordinary nondegenerate perturbation theory applies:

\[
E^{(3)}=\langle\chi|V|\chi\rangle-V_{00}\langle\chi|\chi\rangle,\qquad V_{00}=-\frac a2 .
\]

Here \(\chi\) is the excited part of \(V|T_-,{\uparrow\uparrow}\rangle\), with each component divided by its excitation energy:

\[
\chi=\frac{a}{2\sqrt2}\left[\left(\frac{T_0}D+\frac S\Delta\right)|{\downarrow\uparrow}\rangle_{\rm nuc}+\left(\frac{T_0}D-\frac S\Delta\right)|{\uparrow\downarrow}\rangle_{\rm nuc}\right].
\]

For nuclei \({\downarrow\uparrow}\) the longitudinal part of \(V\) is \(\tfrac a2(S_{2z}-S_{1z})\), which turns \(T_0\) into \(-\tfrac a2S\) and \(S\) into \(-\tfrac a2T_0\). Its expectation value in \(T_0/D+S/\Delta\) is \(-a/(D\Delta)\). The other nuclear component gives the same value. The transverse part changes the nuclear projection and has no expectation value in \(\chi\). Hence

\[
E^{(3)}=-\frac{a^3}{4D\Delta}+\frac{a^3}8\left(\frac1{D^2}+\frac1{\Delta^2}\right)
=\frac{a^3}{8}\left(\frac1\Delta-\frac1D\right)^2 .
\]

Because \(C=E_{\uparrow\uparrow}+E_{\downarrow\downarrow}-E_{t_0}-E_s\), and the first- and second-order parts of this combination cancel, \(C=E^{(3)}\) at leading order. Relative to the flip-flop splitting,

\[
\frac{C}{2K}=\frac a2\left(\frac1\Delta-\frac1D\right),
\]

which is of first order in \(a/\Delta\). For \(a\ll\Delta\ll D\) this ratio is about \(a/(2\Delta)\), while the fractional error of \(2K\) is its square, so there the Ising term becomes noticeable first.

## 8. Unequal hyperfine constants

In the nuclear basis \(\{{\uparrow\downarrow},{\downarrow\uparrow}\}\), \(H_{\rm eff}\) is a constant plus

\[
M=\begin{pmatrix}-d/2&K\\K&d/2\end{pmatrix},\qquad
d=\frac{a_1-a_2}2+\frac{a_1^2-a_2^2}8\left(\frac1D+\frac1\Delta\right).
\]

The second part of \(d\) arises because \(\tfrac12+I_{iz}\) is 1 for an up nucleus and 0 for a down nucleus. Let \(\Omega=\sqrt{d^2+4K^2}\). Then \(M^2=\Omega^2/4\), the splitting is \(\Omega\), and

\[
e^{-iMt}=\cos\frac{\Omega t}2-\frac{2iM}\Omega\sin\frac{\Omega t}2,\qquad
P_{\uparrow\downarrow\to\downarrow\uparrow}(t)=\frac{4K^2}{d^2+4K^2}\sin^2\frac{\Omega t}2 .
\]

A nearly complete exchange of the nuclear states needs \(|d|\ll2|K|\). For \(d=0\) it takes the time \(\pi/(2|K|)\).

## 9. Worked example

The round model parameters are \(E_z=200\), \(E_n=0.1\) and \(a=0.5\) µeV, so \(D=200.1\) µeV. At \(J=190\) µeV, \(\Delta=10.1\) µeV and

\[
2K=\frac{0.5^2}{4}\left(\frac1{10.1}-\frac1{200.1}\right)\ \text{µeV}=5.876\ \text{neV},
\]

or 1.42 MHz after division by Planck's constant. Selected values, with \(\delta\) from diagonalization, are:

| \(J\) (µeV) | \(\Delta\) (µeV) | \(2K\) (neV) | \(\delta\) (neV) | \(w\) |
|---|---|---|---|---|
| 50 | 150.1 | 0.104 | 0.104 | 0.000003 |
| 190 | 10.1 | 5.876 | 5.872 | 0.0006 |
| 198 | 2.1 | 29.4 | 29.0 | 0.014 |
| 199.6 | 0.5 | 124.7 | 103.2 | 0.146 |
| 200.1 | 0 | diverges | 249.7 | 0.5 |

From the first row to the second, \(J\) grows by a factor 3.8 and \(\delta\) by about 56; the rest of the increase is the shrinking gap. At \(\Delta=2.1\) µeV, second order is 1.4% above \(\delta\), close to \(a^2/(4\Delta^2)\). At \(\Delta=a\) it is 21% too high, and the expansion is no longer useful. At the pole \(\delta\) is slightly below \(a/2=250\) neV, as derived above.

At \(J=190\) µeV the flip-flop time is 0.352 µs. Starting from \(|T_-,{\uparrow\downarrow}\rangle\), evolution under the full Hamiltonian gives a transfer probability of 0.9988 at that time. The deficit has a simple size. The odd half of the initial state contains the upper odd level with weight \(w\), whose fast phase \(\varphi\) changes the transfer probability to \(|1-\tfrac w2(1-e^{i\varphi})|^2\approx1-w(1-\cos\varphi)\). The loss therefore lies between 0 and \(2w\approx0.0012\) at leading order, and here it is near the upper end.

The Ising term at this point is 0.138 neV at third order and 0.134 neV from the exact states, about 2% of \(2K\).

A mismatch \(a_1-a_2=0.01\) µeV, 2% of \(a\), gives \(d=5.00+0.13=5.13\) neV. This is comparable with \(2K\). The splitting rises to 7.80 neV, and the largest transfer probability falls to \((5.88/7.80)^2\approx0.57\), in agreement with the full time evolution.

## 10. Numerical evaluation

For \(\Delta\gg a\) the square roots in \(\delta\) nearly cancel against \(\Delta\) and \(D\). Multiplying and dividing by the conjugate sums gives

\[
\delta=\frac{a^2}{2}\left[\frac1{\sqrt{\Delta^2+a^2}+\Delta}-\frac1{\sqrt{D^2+a^2}+D}\right],
\]

which avoids those cancellations for \(\Delta\ge0\). When \(J\ll D\) the two remaining fractions are themselves nearly equal. Write \(R_x=\sqrt{x^2+a^2}\). Then \(R_\Delta-R_D=-J(D+\Delta)/(R_\Delta+R_D)\), so \(\delta=\tfrac J2\,[(R_\Delta-\Delta)+(R_D-D)]/(R_\Delta+R_D)\), that is

\[
\delta=\frac{a^2J}{2(R_\Delta+R_D)}\left[\frac1{R_\Delta+\Delta}+\frac1{R_D+D}\right],
\]

which is still exact, contains no subtraction for \(\Delta\ge0\), and reduces to \(a^2J/(4D\Delta)\) for \(a\ll\Delta\). For unequal \(a_i\) with \(\Delta\) no longer large compared with them, neither \(K\) nor this \(\delta\) applies, and the four-state sector should be diagonalized directly. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
Electron Zeeman energy Ez = 200.0 micro-eV
Nuclear Zeeman energy En = 0.1 micro-eV
Hyperfine constant a = 0.5 micro-eV
Flip-flop pole at J = D = 200.1 micro-eV
Diagonalized splitting at J=0: 0.000000 neV
J, gap [micro-eV]; 2K, exact splitting [neV]; excess of 2K [%]; singlet weight
  50.0  150.1    0.1040    0.1040    0.001 2.77e-06
 100.0  100.1    0.3120    0.3120    0.001 6.24e-06
 150.0   50.1    0.9352    0.9351    0.003 2.49e-05
 180.0   20.1    2.7971    2.7966    0.017 1.55e-04
 190.0   10.1    5.8758    5.8720    0.064 6.12e-04
 195.0    5.1   11.9426   11.9133    0.246 2.39e-03
 198.0    2.1   29.4496   29.0393    1.413 1.36e-02
 199.0    1.1   56.5058   53.8400    4.951 4.48e-02
 199.6    0.5  124.6877  103.2410   20.773 1.46e-01
Exact splitting at the pole: 249.688 neV
Half the hyperfine constant a/2: 250.000 neV
Singlet weight at the pole: 0.5000
Growth exponent d ln(splitting)/d ln(gap): -1.0029
Operator remainder ratio on halving a1, a2: 8.038
Kane form, J=100 micro-eV, En=0: formula 0.31250 neV, diagonalized 0.31250 neV
J=190 micro-eV: 2K = 5.8758 neV = 1.4208 MHz
J=190 micro-eV: flip-flop time = 0.3519 microseconds
J=190 micro-eV: flip probability at that time = 0.99878
J=190 micro-eV: Ising term, third order 0.1381 neV, from exact states 0.1344 neV
Mismatch a1-a2 = 0.010 micro-eV, J=190 micro-eV:
  detuning = 5.1300 neV
  splitting, formula 7.7997 neV, diagonalized 7.7959 neV
  largest flip probability, formula 0.5674, time evolution 0.5666
```
